# Why a Cusped Surface Energy Stabilizes a Stressed Facet against Small Ripples: a numerical check

```python
"""
Result under test: a stressed facet with a cusped surface energy resists all
sufficiently small ripples, because tilt costs energy linearly in amplitude
while elastic relief is quadratic.
Surface energy gamma(theta) = gamma0 + beta*abs(sin(theta)); h = a*cos(k*x).
sigma: equibiaxial film stress; M = E/(1-nu^2): plane-strain modulus.
Net energy per area: (2/pi)*beta*k*a + gamma0*k^2*a^2/4 - sigma^2*k*a^2/(2*M).
Lengths are in nm and stresses in GPa, so GPa*nm = J/m^2.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Round model inputs, in the rough regime of a strained semiconductor film
E, nu, misfit = 130.0, 0.28, 0.02
gamma0, beta = 1.0, 0.10
L, film = 100.0, 3.0
layer, step_width = 0.14, 0.5
temperature, surface_stress = 900.0, 1.0
burgers, beta_strain_slope = 0.4, 1.0
delta = 0.01

M = E / (1 - nu**2)
sigma = E * misfit / (1 - nu)
density = sigma**2 / M
k = 2 * np.pi / L
eV_per_J_m2_nm2 = 1e-18 / constants.e


def surface_cost(slope, cusp=beta):
    """Mean of gamma(theta) times true area, minus the flat value."""
    theta = np.arctan(slope)
    gamma = gamma0 + cusp * np.abs(np.sin(theta))
    return np.mean(gamma / np.cos(theta)) - gamma0


def cosine_slope(a, period=L, n=8192):
    phase = 2 * np.pi * (np.arange(n) + 0.5) / n
    return -a * 2 * np.pi / period * np.sin(phase)


def mean_h_D_h(h, period):
    """Fourier evaluation of the mean of h times abs(D) h."""
    c = np.fft.rfft(h) / len(h)
    q = 2 * np.pi * np.arange(len(c)) / period
    return 2 * np.sum(q * np.abs(c)**2)


def fem_relief(profile, nx=96):
    """Elastic relief per area: only the film is prestressed,
    the substrate has the same moduli, and the real shape is meshed."""
    depth, grade = 150.0, 3.5
    s = np.linspace(0, 1, 5 * nx // 12 + 1)
    lower = -film - (depth - film) * np.expm1(grade * s) / np.expm1(grade)
    upper = np.linspace(-film, 0, nx // 16 + 1)[1:]
    level = np.concatenate([lower[::-1], upper])
    x = np.arange(nx + 1) * L / nx
    z = level[:, None] + profile(x)[None, :] * np.clip(
        1 + level / film, 0, None)[:, None]
    xx = np.broadcast_to(x, z.shape)
    node = np.arange(nx + 1) % nx + nx * np.arange(len(level))[:, None]

    def corners(g):
        return np.stack([g[:-1, :-1], g[:-1, 1:], g[1:, 1:], g[1:, :-1]],
                        axis=-1).reshape(-1, 4)

    xe, ze, ne = corners(xx), corners(z), corners(node)
    in_film = np.repeat(level[:-1] >= -film - 1e-9, nx)
    lam = E * nu / ((1 + nu) * (1 - 2 * nu))
    mu = E / (2 * (1 + nu))
    C = np.array([[lam + 2 * mu, lam, 0], [lam, lam + 2 * mu, 0], [0, 0, mu]])
    K = np.zeros((len(xe), 8, 8))
    force = np.zeros((len(xe), 8))
    g = 1 / np.sqrt(3)
    for u in (-g, g):
        for v in (-g, g):
            du = np.array([-(1 - v), 1 - v, 1 + v, -(1 + v)]) / 4
            dv = np.array([-(1 - u), -(1 + u), 1 + u, 1 - u]) / 4
            xu, xv, zu, zv = xe @ du, xe @ dv, ze @ du, ze @ dv
            det = xu * zv - zu * xv
            assert det.min() > 0
            dx = (zv[:, None] * du - zu[:, None] * dv) / det[:, None]
            dz = (-xv[:, None] * du + xu[:, None] * dv) / det[:, None]
            B = np.zeros((len(xe), 3, 8))
            B[:, 0, 0::2] = dx
            B[:, 1, 1::2] = dz
            B[:, 2, 0::2] = dz
            B[:, 2, 1::2] = dx
            K += (B.transpose(0, 2, 1) @ (C @ B)) * det[:, None, None]
            force -= sigma * (in_film * det)[:, None] * B[:, 0, :]
    dof = (2 * ne[:, :, None] + np.array([0, 1])).reshape(-1, 8)
    size = 2 * nx * len(level)
    rows = np.repeat(dof, 8, axis=1).ravel()
    cols = np.tile(dof, (1, 8)).ravel()
    matrix = coo_matrix((K.ravel(), (rows, cols)), shape=(size, size)).tocsc()
    load = np.bincount(dof.ravel(), weights=force.ravel(), minlength=size)
    free = np.arange(2 * nx, size)
    disp = spsolve(matrix[free][:, free], load[free])
    return 0.5 * load[free] @ disp / L


def cosine(a):
    return lambda x: a * np.cos(k * x)


# Elastic relief: value, mesh shift, several harmonics, and exponents
a_test = 0.2
relief_formula = density * k * a_test**2 / 2
relief_fine = fem_relief(cosine(a_test))
relief_coarse = fem_relief(cosine(a_test), 48)
assert abs(relief_fine / relief_formula - 1) < 0.02
x_grid = np.arange(4096) * L / 4096


def two_waves(x):
    return 0.2 * np.cos(k * x) + 0.1 * np.cos(2 * k * x + 1)


two_wave_ratio = fem_relief(two_waves) / (
    density * mean_h_D_h(two_waves(x_grid), L))
assert abs(two_wave_ratio - 1) < 0.03
cost_power = np.log10(surface_cost(cosine_slope(0.01)) /
                      surface_cost(cosine_slope(0.001)))
relief_power = np.log10(relief_fine / fem_relief(cosine(a_test / 10)))
assert abs(cost_power - 1) < 0.01
assert abs(relief_power - 2) < 0.01

# Threshold and barrier, checked with the full shape
a_c = (8 * beta / np.pi) / (2 * density - gamma0 * k)
barrier = beta * k * a_c / (2 * np.pi)


def full_energy(a):
    return surface_cost(cosine_slope(a)) - fem_relief(cosine(a))


a_full = brentq(full_energy, 0.7 * a_c, 1.3 * a_c, xtol=1e-3)
barrier_full = full_energy(a_c / 2)
assert abs(a_full / a_c - 1) < 0.10       # finite-slope corrections
assert abs(barrier_full / barrier - 1) < 0.05

# Smooth surface: the sign changes at the critical wavelength
lambda_smooth = np.pi * gamma0 / density
for factor, sign in ((0.95, 1), (1.05, -1)):
    period = factor * lambda_smooth
    p = cosine_slope(0.001 * period, period)
    h = 0.001 * period * np.cos(2 * np.pi * np.arange(8192) / 8192)
    assert sign * (surface_cost(p, 0) - density * mean_h_D_h(h, period)) > 0

# Unequal uphill and downhill costs, and the height rule
t = 2 * np.pi * np.arange(8192) / 8192
skew = np.sin(t) + 0.3 * np.sin(2 * t)
skew_slope = k * (np.cos(t) + 0.6 * np.cos(2 * t))
unequal = np.mean(np.where(skew_slope > 0, 0.15, -0.05) * skew_slope)
assert abs(unequal / (0.10 * 2 * np.ptp(skew) / L) - 1) < 1e-4

# General-shape bound, including the triangular profile
catalan = sum((-1)**n / (2 * n + 1)**2 for n in range(100000))
bound = 2 * catalan / np.pi**2
slope_safe = beta / (density * bound * L)
rng = np.random.default_rng(4)
largest_ratio = 0.0
for trial in range(300):
    n = np.arange(1, 25)
    amp = rng.normal(size=24) / n**rng.uniform(0.5, 3)
    phase = np.outer(n, 2 * np.pi * np.arange(2048) / 2048)
    phase += rng.uniform(0, 2 * np.pi, 24)[:, None]
    h, p = amp @ np.cos(phase), -(amp * n * k) @ np.sin(phase)
    ratio = mean_h_D_h(h, L) / (L * np.max(abs(p)) * np.mean(abs(p)))
    largest_ratio = max(largest_ratio, ratio)
    scale = 0.99 * slope_safe / np.max(abs(p))
    assert surface_cost(scale * p) > density * mean_h_D_h(scale * h, L)
triangle = np.abs(x_grid - L / 2)
triangle_ratio = mean_h_D_h(triangle, L) / L
largest_ratio = max(largest_ratio, triangle_ratio)
assert largest_ratio < bound
coef = np.fft.rfft(triangle)
coef[0] = 0
conjugate = np.fft.irfft(-1j * coef, len(triangle))
assert abs(np.max(abs(conjugate)) / (bound * L) - 1) < 0.002

# Rounded cusp: a long-wave instability returns
lambda_round = np.pi * (gamma0 + beta / delta) / density
for factor, sign in ((0.95, 1), (1.05, -1)):
    period = factor * lambda_round
    a_small = 0.02 * delta * period / (2 * np.pi)
    p = cosine_slope(a_small, period)
    rounded = np.mean(gamma0 * (np.sqrt(1 + p**2) - 1) +
                      beta * (np.sqrt(p**2 + delta**2) - delta))
    h = a_small * np.cos(t)
    relief = density * mean_h_D_h(h, period)
    assert sign * (rounded - relief) > 0
    assert surface_cost(p) > relief

# One-layer mesa: logarithmic relief checked by Fourier sum
period = 50 * step_width
xm = np.arange(16384) * period / 16384
q1, q3, half = period / 4, 3 * period / 4, step_width / 2
mesa = np.interp(xm, [0, q1 - half, q1 + half, q3 - half, q3 + half, period],
                 [0, 0, layer, layer, 0, 0])
mesa_log = 2 * layer**2 / np.pi * (
    np.log(period / (np.pi * step_width)) + 1.5)
assert abs(period * mean_h_D_h(mesa, period) / mesa_log - 1) < 0.005
mesa_period = np.pi * step_width * np.exp(
    np.pi * beta / (density * layer) - 1.5)

# Localized Gaussian mound: formula against a two-dimensional calculation
A = np.pi * np.sqrt(2 * np.pi) * beta
B = density * np.pi**1.5 / 2
D = np.pi * gamma0 / 2
mound_width = 2 * D / B
mound_height = A * mound_width / (2 * (B * mound_width - D))
mound_barrier = A**2 * D / B**2
n2 = 128
unit = (np.arange(n2) - n2 / 2 + 0.5) * 20 / n2
X, Y = np.meshgrid(unit, unit)
shape = np.exp(-(X**2 + Y**2) / 2)
radial_slope = np.hypot(X, Y) * shape
freq = 2 * np.pi * np.fft.fftfreq(n2, d=20 / n2)
Q = np.hypot(*np.meshgrid(freq, freq))
unit_relief = 400 * np.sum(Q * np.abs(np.fft.fft2(shape) / n2**2)**2)


def mound_energy(height, width):
    cost = 400 * width**2 * surface_cost(radial_slope * height / width)
    return cost - density * height**2 * width * unit_relief


def mound_top(width):
    guess = A * width / (2 * (B * width - D))
    res = minimize_scalar(lambda y: -mound_energy(y, width),
                          bounds=(0.3 * guess, 2 * guess), method="bounded")
    return -res.fun


mound_numeric = minimize_scalar(
    mound_top, bounds=(0.7 * mound_width, 1.6 * mound_width),
    method="bounded").fun
assert abs(mound_numeric / mound_barrier - 1) < 0.05

# Estimate of the coherent-film limit for 60-degree dislocations
shear = E / (2 * (1 + nu))


def dislocation_balance(thickness):
    line = shear * burgers**2 / (4 * np.pi) * (0.25 + 0.75 / (1 - nu))
    work = sigma * (burgers / 2) * thickness
    return work - line * (np.log(thickness / burgers) + 1)


coherent_limit = brentq(dislocation_balance, burgers, 100)
assert a_c < film < coherent_limit


def threshold(energy_density, cusp=beta):
    return (8 * cusp / np.pi) / (2 * energy_density - gamma0 * k)


thermal = constants.k * temperature / constants.e
mound_eV = mound_barrier * eV_per_J_m2_nm2

print(f"Young modulus: {E:.0f} GPa; Poisson ratio: {nu:.2f}")
print(f"misfit strain: {100 * misfit:.1f} %; film thickness: {film:.1f} nm")
print(f"gamma0: {1000 * gamma0:.0f} mJ/m^2; beta: {1000 * beta:.0f} mJ/m^2")
print(f"ripple wavelength: {L:.0f} nm; wavenumber k: {k:.5f} 1/nm")
print(f"plane-strain modulus M: {M:.2f} GPa; stress: {sigma:.3f} GPa")
print(f"sigma^2/M: {1000 * density:.2f} MJ/m^3")
print(f"critical wavelength without cusp: {lambda_smooth:.2f} nm")
print("Energies in mJ/m^2: a(nm), cusp, smooth, relief, net, net(beta=0)")
for a in (0.01, 0.1, 1.0, 2.0, 2.5):
    cusp = 2 * beta * k * a / np.pi * 1000
    smooth = gamma0 * k**2 * a**2 / 4 * 1000
    gain = density * k * a**2 / 2 * 1000
    print(f"{a:5.2f} {cusp:10.5f} {smooth:10.5f} {gain:10.5f} "
          f"{cusp + smooth - gain:10.5f} {smooth - gain:10.5f}")
print(f"measured power of amplitude, surface cost: {cost_power:.4f}")
print(f"measured power of amplitude, elastic relief: {relief_power:.4f}")
print(f"FEM/formula relief at a={a_test} nm: "
      f"{relief_fine / relief_formula:.5f}")
print(f"relief shift, coarse to fine mesh: "
      f"{100 * (relief_fine / relief_coarse - 1):.3f} %")
print(f"FEM/formula relief for two harmonics: {two_wave_ratio:.5f}")
print(f"zero-energy amplitude a_c, formula: {a_c:.3f} nm")
print(f"zero-energy amplitude, full shape: {a_full:.3f} nm")
print(f"barrier-top amplitude, formula: {a_c / 2:.3f} nm")
print(f"barrier, formula: {1000 * barrier:.3f} mJ/m^2")
print(f"full-shape energy at a_c/2: {1000 * barrier_full:.3f} mJ/m^2")
print(f"largest slope at a_c: {k * a_c:.4f}")
print(f"Catalan constant: {catalan:.5f}; bound 2G/pi^2: {bound:.5f}")
print(f"largest bound ratio among tested shapes: {largest_ratio:.5f}")
print(f"guaranteed stable slope at this period: {slope_safe:.5f}")
print(f"rounding slope delta: {delta:.3f}")
print(f"critical wavelength with rounded cusp: {lambda_round:.1f} nm")
print(f"layer height: {layer:.2f} nm; step width: {step_width:.2f} nm")
print(f"a_c in atomic layers: {a_c / layer:.1f}")
print(f"one-layer mesa break-even period: {mesa_period * 1e-9:.2e} m")
print(f"trial mound width parameter: {mound_width:.2f} nm")
print(f"trial mound height at barrier: {mound_height:.2f} nm")
print(f"trial mound barrier, formula: {mound_eV:.1f} eV")
print(f"trial mound barrier, numerical: "
      f"{mound_numeric * eV_per_J_m2_nm2:.1f} eV")
print(f"temperature: {temperature:.0f} K; kT: {thermal:.4f} eV")
print(f"trial mound barrier / kT: {mound_eV / thermal:.0f}")
print(f"assumed surface stress: {surface_stress:.1f} N/m")
print(f"surface-stress traction / film-stress traction: "
      f"{100 * surface_stress * k / sigma:.2f} %")
print(f"a_c if sigma^2/M is 20% lower: {threshold(0.8 * density):.3f} nm")
print(f"a_c if sigma^2/M is 20% higher: {threshold(1.2 * density):.3f} nm")
print(f"assumed d(beta)/d(strain): {beta_strain_slope:.1f} J/m^2")
beta_shift = beta_strain_slope * misfit
print(f"resulting possible beta shift: {1000 * beta_shift:.1f} mJ/m^2")
print(f"a_c with beta lowered by it: "
      f"{threshold(density, beta - beta_shift):.3f} nm")
print(f"Burgers vector length: {burgers:.2f} nm")
print(f"estimated dislocation-free thickness: {coherent_limit:.2f} nm")
print("finished without a failed check")
```

It prints:

```
Young modulus: 130 GPa; Poisson ratio: 0.28
misfit strain: 2.0 %; film thickness: 3.0 nm
gamma0: 1000 mJ/m^2; beta: 100 mJ/m^2
ripple wavelength: 100 nm; wavenumber k: 0.06283 1/nm
plane-strain modulus M: 141.06 GPa; stress: 3.611 GPa
sigma^2/M: 92.44 MJ/m^3
critical wavelength without cusp: 33.98 nm
Energies in mJ/m^2: a(nm), cusp, smooth, relief, net, net(beta=0)
 0.01    0.04000    0.00010    0.00029    0.03981   -0.00019
 0.10    0.40000    0.00987    0.02904    0.38083   -0.01917
 1.00    4.00000    0.98696    2.90423    2.08273   -1.91727
 2.00    8.00000    3.94784   11.61691    0.33093   -7.66907
 2.50   10.00000    6.16850   18.15142   -1.98292  -11.98292
measured power of amplitude, surface cost: 1.0010
measured power of amplitude, elastic relief: 1.9999
FEM/formula relief at a=0.2 nm: 0.99831
relief shift, coarse to fine mesh: 0.474 %
FEM/formula relief for two harmonics: 0.99254
zero-energy amplitude a_c, formula: 2.086 nm
zero-energy amplitude, full shape: 2.130 nm
barrier-top amplitude, formula: 1.043 nm
barrier, formula: 2.086 mJ/m^2
full-shape energy at a_c/2: 2.101 mJ/m^2
largest slope at a_c: 0.1311
Catalan constant: 0.91597; bound 2G/pi^2: 0.18561
largest bound ratio among tested shapes: 0.13569
guaranteed stable slope at this period: 0.05828
rounding slope delta: 0.010
critical wavelength with rounded cusp: 373.8 nm
layer height: 0.14 nm; step width: 0.50 nm
a_c in atomic layers: 14.9
one-layer mesa break-even period: 1.22e+01 m
trial mound width parameter: 12.21 nm
trial mound height at barrier: 3.06 nm
trial mound barrier, formula: 91.8 eV
trial mound barrier, numerical: 91.9 eV
temperature: 900 K; kT: 0.0776 eV
trial mound barrier / kT: 1183
assumed surface stress: 1.0 N/m
surface-stress traction / film-stress traction: 1.74 %
a_c if sigma^2/M is 20% lower: 2.993 nm
a_c if sigma^2/M is 20% higher: 1.601 nm
assumed d(beta)/d(strain): 1.0 J/m^2
resulting possible beta shift: 20.0 mJ/m^2
a_c with beta lowered by it: 1.669 nm
Burgers vector length: 0.40 nm
estimated dislocation-free thickness: 3.74 nm
finished without a failed check
```
